# HCl pressure deep inside a Knudsen pore during SiC infiltration

**Question**

I am working on an exercise about chemical vapour infiltration. Methyltrichlorosilane (MTS) diffuses into a narrow pore with a closed end and deposits silicon carbide on the walls:

$$\mathrm{CH_3SiCl_3\to SiC(s)+3\,HCl}.$$

Transport is by Knudsen diffusion, and all the MTS has been converted deep inside. I must show that the HCl pressure there is about 1.48 times the MTS pressure at the mouth.

I keep getting 3. One molecule of MTS becomes three of HCl, and the temperature is uniform, so the ideal-gas law seems to give three times the pressure. Where does the other factor come from? Does it depend on the reaction rate or on the pore shape? And how deep is "deep"?

**Answer**

Your factor 3 is right for a sealed vessel, where the molecules made stay inside. Your pore is open at one end. In steady state the stoichiometry fixes the ratio of the molecular *fluxes*, and the pressures adjust until those fluxes can flow.

I assume free-molecular flow at one temperature $T$, with molecules leaving the wall in the diffuse (cosine-law) distribution. Intact MTS is the one chlorine carrier that enters, and HCl neither sticks nor etches. Let $x$ be the distance from the mouth, $p_0$ the MTS pressure at $x=0$, and let the gas outside sweep HCl away, so that $p_{\rm HCl}(0)=0$. All these are partial pressures; any hydrogen carrier is counted separately.

**How mass enters the diffusivity**

For a gas of number density $n$ and molecular mass $m$, the Maxwell distribution gives the number striking unit wall area per unit time:

$$\Phi=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv=n\sqrt{\frac{kT}{2\pi m}}=\frac{n\bar v}{4},\qquad \bar v=\sqrt{\frac{8kT}{\pi m}}.$$

With $p=nkT$ this is also $\Phi=p/\sqrt{2\pi mkT}$.

Now take a long cylinder of radius $r$ in which the flux leaving the wall varies slowly, $\Phi(z)=\Phi_0+gz$. Consider a point in the plane $z=0$. A molecule crossing it at angle $\theta$ to the axis last touched the wall at $z=-\rho\cot\theta$, where $\rho$ is the distance back to the wall measured across the pore. Cosine-law emission sends $\Phi/\pi$ per unit solid angle along each ray, so the net flux at the point is

$$J=\frac1\pi\int(\Phi_0-g\rho\cot\theta)\cos\theta\,\sin\theta\,d\theta\,d\varphi.$$

The $\Phi_0$ term cancels between forward and backward directions. In the other term $\cot\theta\cos\theta\sin\theta=\cos^2\theta$, and $\int_0^\pi\cos^2\theta\,d\theta=\pi/2$. Hence

$$J=-\frac g2\int_0^{2\pi}\rho\,d\varphi.$$

This must be averaged over the cross-section. For one direction $\varphi$, divide the circle into parallel chords of length $c=2\sqrt{r^2-y^2}$. Along a chord $\rho$ runs from 0 to $c$, which contributes $c^2/2$, so

$$\int\rho\,dA=\int_{-r}^{r}2(r^2-y^2)\,dy=\frac{8r^3}{3}.$$

Multiplying by $2\pi$ for the directions and dividing by the area $\pi r^2$ gives $16r/3$. Therefore $J=-\tfrac83 r\,g$. Since $g=(\bar v/4)\,dn/dz$,

$$J=-D\frac{dn}{dz},\qquad D=\frac23\,r\bar v .$$

In the same pore, then, $D\propto1/\sqrt m$. The heavier molecule diffuses more slowly.

**The pressure ratio**

Let $N_i$ be the flux of species $i$ towards the closed end. Whatever MTS passes a cross-section is consumed beyond it, and the three HCl molecules made from each one must come back out:

$$N_{\rm HCl}=-3N_{\rm MTS}.$$

Insert $N_i=-(D_i/kT)\,dp_i/dx$ and cancel $-1/kT$:

$$D_{\rm HCl}\frac{dp_{\rm HCl}}{dx}=-3D_{\rm MTS}\frac{dp_{\rm MTS}}{dx}.$$

Both diffusivities contain the same factor $\tfrac23r$. It cancels even if $r$ varies slowly with $x$, leaving

$$\frac{d}{dx}\left(\bar v_{\rm HCl}\,p_{\rm HCl}+3\bar v_{\rm MTS}\,p_{\rm MTS}\right)=0 .$$

The bracket equals its mouth value, $3\bar v_{\rm MTS}p_0$. Solving for the HCl pressure,

$$p_{\rm HCl}=3\sqrt{\frac{M_{\rm HCl}}{M_{\rm MTS}}}\,(p_0-p_{\rm MTS}).$$

Where $p_{\rm MTS}\to0$,

$$\frac{p_{\rm HCl}}{p_0}=3\sqrt{\frac{36.458}{149.470}}=1.48 .$$

HCl diffuses about twice as fast as MTS, so half the pressure difference per molecule suffices to carry it out. That turns your 3 into roughly 1.5. If the mouth is not free of HCl, its pressure there is simply added.

**Rate law and pore shape**

No rate law was used. It decides where the MTS disappears, but not the plateau. As a test, I solved the diffusion equations for a pore whose radius halves linearly from mouth to end, with deposition slowed by HCl as $p_{\rm MTS}/(1+p_{\rm HCl}/p_0)$. With reaction fast enough to consume the MTS, the end ratio was again 1.4816.

The result also survives without the diffusion approximation. Let a fraction $s$ of the MTS hitting the wall react. The wall then emits $(1-s)\Phi_{\rm MTS}$ of MTS and $\Phi_{\rm HCl}+3s\Phi_{\rm MTS}$ of HCl. For the combination $\Psi=\Phi_{\rm HCl}+3\Phi_{\rm MTS}$, the emitted amount is

$$\Phi_{\rm HCl}+3s\Phi_{\rm MTS}+3(1-s)\Phi_{\rm MTS}=\Psi .$$

So $\Psi$ behaves like a gas that does not react. In a closed pore fed with $3\Phi_0$, where $\Phi_0$ is now the MTS flux entering at the mouth, the uniform value $\Psi=3\Phi_0$ satisfies the balance at every wall point. Deep inside $\Phi_{\rm HCl}=3\Phi_0$, and $\Phi=p/\sqrt{2\pi mkT}$ returns the same mass factor. In this picture $p_0$ and $p_{\rm HCl}=0$ are the pressures in the gas outside the mouth. The values just inside match them only for small $s$: at $s=0.1$ the wall at the mouth receives about $0.75\,\Phi_0$ of MTS.

**How deep is deep?**

For first-order deposition with small $s$, the surface rate constant is $k_s=s\bar v_{\rm MTS}/4$. In a straight pore of depth $L$, a slice balances diffusion through its area $\pi r^2$ against reaction on its rim $2\pi r$:

$$\pi r^2D\,\frac{d^2p}{dx^2}=2\pi r\,k_s\,p\quad\Rightarrow\quad \frac{d^2p}{dx^2}=\frac{p}{\ell^2},\qquad \ell=\sqrt{\frac{rD}{2k_s}} .$$

Here $p$ and $D$ refer to MTS. With $p(0)=p_0$ and no flux through the end, $p'(L)=0$,

$$\frac{p_{\rm MTS}}{p_0}=\frac{\cosh[(L-x)/\ell]}{\cosh(L/\ell)},\qquad \frac{p_{\rm HCl}(L)}{p_0}=1.48\left[1-\frac1{\cosh(L/\ell)}\right].$$

In a shallow pore, $L\ll\ell$, the bracket is approximately $L^2/2\ell^2$ and little HCl builds up. The plateau needs $L$ to be several times $\ell$.

Diffusion theory misses molecules that fly straight from the mouth to the end. Their share of the entering flux is about $(r/L)^2$ for a long pore, which falls much more slowly than an exponential. In a ballistic calculation with $s=0.1$, the MTS flux left at the end was $1.6\times10^{-3}$ of the mouth value at depth $40r$ and $2.0\times10^{-4}$ at $100r$. Removing the direct flights cut the latter to $1.9\times10^{-5}$.

**A worked case**

Take 1300 K, 5 Torr of MTS, 45 Torr of hydrogen, $r=50$ nm, $L=500$ µm and $s=10^{-6}$. These are round values chosen for illustration, with a pore narrow enough for Knudsen diffusion. The mean speed of MTS is 429 m/s, so

$$D=\tfrac23(50\times10^{-9}\,\mathrm m)(429\,\mathrm{m/s})=1.43\times10^{-5}\,\mathrm{m^2/s}=0.143\,\mathrm{cm^2/s},$$

$$k_s=\frac{10^{-6}\times429\,\mathrm{m/s}}{4}=1.07\times10^{-4}\,\mathrm{m/s}=0.0107\,\mathrm{cm/s},$$

$$\ell=\sqrt{\frac{(5.0\times10^{-6}\,\mathrm{cm})(0.143\,\mathrm{cm^2/s})}{2(0.0107\,\mathrm{cm/s})}}\approx5.8\times10^{-3}\,\mathrm{cm}=58\,\mathrm{\mu m}.$$

Thus $L/\ell=8.7$. The pressures are:

| Depth | MTS (Torr) | HCl (Torr) |
|---|---:|---:|
| 50 µm | 2.10 | 4.29 |
| 100 µm | 0.88 | 6.10 |
| 200 µm | 0.16 | 7.18 |
| 500 µm | 0.002 | 7.41 |

The HCl pressure at the end is 7.41 Torr, or 987 Pa. Without gas collisions, flights straight from the mouth to the end would add an estimated $4\times10^{-6}p_0$ of MTS there, and all ballistic corrections together about twice that. Both are far below the $3.5\times10^{-4}p_0$ from diffusion. Collisions with the hydrogen would in fact interrupt flights this long. Hydrogen has no net flux, so in this model its pressure stays uniform.

The SiC layer at the mouth grows at about 300 nm/h, which would close the pore in about 10 minutes. The diffusion time $L^2/D$ is 17 ms, so a steady state at the current pore radius is justified until the pore is nearly shut.

**What changes in a real reactor**

The most serious assumption is that MTS arrives intact. In hot gas it can decompose before entering the pore. As an extreme case, let $\mathrm{MTS+H_2\to SiCl_2+CH_4+HCl}$ go to completion outside, with $\mathrm{SiCl_2}$ and HCl each at pressure $p_0$ at the mouth. If methane supplies the carbon, each $\mathrm{SiCl_2}$ then yields two HCl during deposition, and the same argument gives

$$\frac{p_{\rm HCl}}{p_0}=1+2\sqrt{\frac{M_{\rm HCl}}{M_{\rm SiCl_2}}}=2.21 .$$

So 1.48 belongs to an intact MTS feed, and not to every reactor supplied with MTS.

The other effects are smaller for these numbers:

- **Gas collisions and viscous flow.** A dusty-gas model includes both alongside the wall collisions. With rough molecular diameters of 0.60, 0.33 and 0.28 nm for MTS, HCl and $\mathrm{H_2}$, and a viscosity of $3\times10^{-5}$ Pa s, it gives 1.480 at $r=50$ nm. At the same temperature and mouth pressures it gives 1.46 at 500 nm and 1.37 at 5 µm. Scaling the rough gas diffusivities by 0.7 to 1.4 moves the first between 1.46 and 1.47 and the second between 1.35 and 1.39. The Knudsen value therefore suits the narrow pores better than wide gaps between fibres.
- **HCl outside the mouth.** Suppose a stagnant film of thickness $\delta=5$ mm covers a surface with open-area fraction $\epsilon=0.10$, and HCl diffuses through it with diffusivity $D_f$. Equating the HCl fluxes gives $p_{\rm HCl}(0)/p_0=3\epsilon(D/\ell)\delta/D_f$. A rough hard-sphere estimate for HCl in hydrogen alone is 103 cm²/s, which would give 0.04. The film also holds 10% of heavy MTS, in which the estimate is only 11 cm²/s, so $1/D_f\approx0.9/103+0.1/11$ and $D_f\approx57$ cm²/s. Then $p_{\rm HCl}(0)/p_0\approx0.07$, which raises the plateau to about 1.55.
- **A cooler interior.** It is the wall flux that is uniform, so $p\propto\sqrt T$ on the plateau. An interior 20 K cooler gives 1.47.
- **Etching by HCl.** Rough equilibrium estimates put chlorine equal to about 1% of that in HCl into $\mathrm{SiCl_4}$, and a similar amount into $\mathrm{SiCl_2}$. Uncertain thermochemical data could change these shares by a factor of several.

The numerical output below lists the values at higher precision.

## Calculated quantities

```
Molar mass MTS: 149.470 g/mol
Molar mass HCl: 36.458 g/mol
Plateau p_HCl/p0, formula: 1.48163
End ratio, ballistic, s=0.1, depth 100 r: 1.48134
MTS flux left at end, depth 40 r: 1.59e-03 of mouth
MTS flux left at end, depth 100 r: 2.01e-04 of mouth
Same, 100 r, direct beam removed: 1.94e-05 of mouth
Plateau ratio, tapered inhibited pore: 1.48163
Ballistic ratio with mouth HCl = 0.2 p0: 1.68134
View-factor integral: 1.333333
Knudsen coefficient D/(r v): 0.666667
Temperature: 1300 K
Mouth MTS pressure: 5.00 Torr
Mouth hydrogen pressure: 45.00 Torr
Pore radius: 50.0 nm
Pore depth: 500.0 um
Sticking probability: 1.0e-06
Mean speed MTS: 429.1 m/s
Mean speed HCl: 868.9 m/s
Knudsen diffusivity MTS: 0.143 cm2/s
Knudsen diffusivity HCl: 0.2896 cm2/s
Surface rate constant: 0.01073 cm/s
MTS decay length: 57.74 um
Depth / decay length phi: 8.660
At 50 um: MTS 2.103 Torr, HCl 4.292 Torr
At 100 um: MTS 0.885 Torr, HCl 6.098 Torr
At 200 um: MTS 0.157 Torr, HCl 7.176 Torr
Closed-end MTS/p0, diffusion: 3.47e-04
Closed-end MTS/p0 from direct beam, estimate: 4.3e-06
Closed-end MTS pressure: 0.001733 Torr
Closed-end HCl pressure: 7.4056 Torr
Closed-end HCl pressure: 987.3 Pa
Full-conversion HCl pressure: 7.4082 Torr
Rough diameters MTS, HCl, H2: 0.60, 0.33, 0.28 nm
Rough viscosity: 3.0e-05 Pa s
Dusty gas, radius 50 nm: HCl/p0 1.4798, H2/mouth H2 0.9999
Dusty gas, radius 500 nm: HCl/p0 1.4646, H2/mouth H2 0.9986
Dusty gas, radius 5000 nm: HCl/p0 1.3701, H2/mouth H2 0.9906
External film thickness: 5.0 mm
Open area fraction: 0.10
Film HCl-H2 diffusivity: 103.0 cm2/s
Film HCl at mouth / p0: 0.0361
Interior cooling: 20 K
Plateau ratio with cooler interior: 1.4702
Reverse-reaction MTS/p0, rough: 4.4e-09
SiCl4 chlorine / HCl chlorine, rough: 1.2e-02
SiCl2 chlorine / HCl chlorine, rough: 9.0e-03
HCl/p0 for SiCl2 + HCl feed: 2.2138
SiC density, rough: 3.2 g/cm3
Mouth SiC growth rate: 298.4 nm/h
Mouth closure time: 10.05 min
MTS diffusion time L^2/D: 17.48 ms
```
